**Depletion width and neglected effects in a beta-Ga2O3 junction**

The program tests $W=\sqrt{2\varepsilon V/(qN)}$, where $W$ is the depletion width, $\varepsilon$ the permittivity, $V$ the total depletion voltage, $q$ the elementary charge and $N$ the net donor density. For $N=2\times10^{16}\ \mathrm{cm^{-3}}$, relative permittivity 10 and 1000 V, the formula and a finite-difference Poisson solver with a root search both give 7.434 µm and a peak field of 2.690 MV/cm. The program asserts this agreement, and also compares the carrier-tail correction with a numerical solution of the nonlinear Poisson equation. Further assertions cover the two-sided junction and the voltage at which the peak field reaches a chosen limit. The tunnelling calculation is tested against a curved barrier, a cold analytic limit and a weak-field thermal limit. The output shows that the carrier tail changes the width by about 0.001%, while a relative permittivity of 12 raises it by 9.5%. It also shows an estimated leakage of 0.35 A/cm² at 300 K through an ideal 1.2 eV metal barrier, before image-force lowering.

## Check in Python

```python
"""Depletion width of a one-sided beta-Ga2O3 junction.

Result under test: W = sqrt(2 eps V / (q N)), about 7.4 micrometres for
N = 2e16 cm^-3, relative permittivity 10, total depletion voltage V = 1000 V.
W: depletion width; eps: permittivity; q: elementary charge; N: net donors.
The peak field is 2 V / W. SI units are used internally.
The program also sizes carrier tails, p-side depletion, breakdown and tunnelling.
Material parameters are rough typical values.
"""
import numpy as np
from scipy.constants import e, epsilon_0, hbar, k, m_e, pi
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

donors = 2e16 * 1e6
eps_r = 10.0
eps = eps_r * epsilon_0
voltage = 1000.0
temperature = 300.0
mass = 0.28 * m_e
barrier = 1.2
gap = 4.8


def poisson_solution(width, density, permittivity):
    """Finite-difference voltage drop and junction field; zero field at the edge."""
    n = 400
    h = width / n
    bands = np.zeros((3, n))
    bands[0, 1:] = 1.0
    bands[1, :] = -2.0
    bands[2, :-1] = 1.0
    bands[2, n - 2] = 2.0
    source = np.full(n, -e * density * h**2 / permittivity)
    potential = np.r_[0.0, solve_banded((1, 1), bands, source)]
    field = np.gradient(potential, h, edge_order=2)[0]
    return potential[-1], field


def numerical_width(total_voltage, permittivity=eps):
    return brentq(
        lambda w: poisson_solution(w, donors, permittivity)[0] - total_voltage,
        1e-7, 1e-4, xtol=1e-16)


# Depletion width and peak field
width = np.sqrt(2 * eps * voltage / (e * donors))
width_numeric = numerical_width(voltage)
peak_field = 2 * voltage / width
field_numeric = poisson_solution(width_numeric, donors, eps)[1]
assert abs(width_numeric / width - 1) < 1e-7
assert abs(field_numeric / peak_field - 1) < 1e-6
assert abs(width_numeric * 1e6 - 7.4) < 0.05

# Mobile-electron tail: bending in units of kT/q, distance in Debye lengths
thermal_voltage = k * temperature / e
debye = np.sqrt(eps * thermal_voltage / (e * donors))
bending = voltage / thermal_voltage


def reach_surface(x, y):
    return y[0] - bending


def density_90(x, y):
    return y[0] + np.log(0.9)


def density_10(x, y):
    return y[0] - np.log(10.0)


reach_surface.terminal = True
tail = solve_ivp(lambda x, y: [y[1], -np.expm1(-y[0])], (0, 400),
                 [1e-6, 1e-6], method="DOP853", rtol=1e-11, atol=1e-13,
                 events=[reach_surface, density_90, density_10])
width_tail = tail.y_events[0][0][1] * debye
edge_thickness = (tail.t_events[2][0] - tail.t_events[1][0]) * debye
width_tail_formula = np.sqrt(
    2 * eps * (voltage - thermal_voltage) / (e * donors))
assert abs(width_tail / width_tail_formula - 1) < 1e-7
assert edge_thickness < 0.02 * width

# Finite acceptor density on the other side, equal permittivity
acceptors = 1e18 * 1e6


def two_sided_mismatch(n_width):
    p_width = n_width * donors / acceptors
    return (poisson_solution(n_width, donors, eps)[0]
            + poisson_solution(p_width, acceptors, eps)[0] - voltage)


n_width = brentq(two_sided_mismatch, 1e-7, 1e-4, xtol=1e-16)
p_width = n_width * donors / acceptors
assert abs(n_width / (width / np.sqrt(1 + donors / acceptors)) - 1) < 1e-7

# Other input choices
width_builtin = numerical_width(voltage + 2.0)
width_eps12 = numerical_width(voltage, 12 * epsilon_0)

# Voltage at which the peak field reaches a chosen limit
limits = np.array([5e8, 8e8])
limit_voltages = eps * limits**2 / (2 * e * donors)
for limit, limit_voltage in zip(limits, limit_voltages):
    limit_width = numerical_width(limit_voltage)
    found = poisson_solution(limit_width, donors, eps)[1]
    assert abs(found / limit - 1) < 1e-6


def triangular_exponent(height, field):
    return 4 * np.sqrt(2 * mass) * (height * e)**1.5 / (3 * hbar * e * field)


def wkb_exponent(energy_ev, start, stop):
    def integrand(s):
        x = start + (stop - start) * s
        return np.sqrt(2 * mass * e * max(energy_ev(x), 0.0))
    return 2 * (stop - start) / hbar * quad(integrand, 0, 1, limit=200)[0]


# The actual curved depletion barrier tests the triangular approximation
exponent = triangular_exponent(barrier, peak_field)
turning = width * (1 - np.sqrt(1 - 2 * barrier / (peak_field * width)))
curved = wkb_exponent(
    lambda x: barrier - peak_field * x + peak_field * x**2 / (2 * width),
    0.0, turning)
assert abs(curved / exponent - 1) < 2e-3


def image_exponent(relative_permittivity):
    image = e / (16 * pi * relative_permittivity * epsilon_0)
    root = np.sqrt(barrier**2 - 4 * peak_field * image)
    start = 2 * image / (barrier + root)
    stop = (barrier + root) / (2 * peak_field)
    return wkb_exponent(
        lambda x: barrier - peak_field * x - image / x, start, stop)


assert abs(image_exponent(1e7) / exponent - 1) < 1e-3
image_factors = [np.exp(exponent - image_exponent(value))
                 for value in (10.0, 3.5)]


def emission_current(height, kelvin, field):
    """Thermionic and tunnel current density through a triangular barrier."""
    kt = k * kelvin / e
    energy = np.linspace(-1.5, height + 30 * kt, 40001)
    remaining = np.maximum(height - energy, 0.0)
    transmission = np.exp(-triangular_exponent(remaining, field))
    supply = kt * np.logaddexp(0.0, -energy / kt)
    integral = np.trapezoid(transmission * supply, energy) if hasattr(
        np, "trapezoid") else np.trapz(transmission * supply, energy)
    return e * mass / (2 * pi**2 * hbar**3) * e**2 * integral


# Cold limit: linearizing the exponent has a relative error of order 1/exponent
cold_numeric = emission_current(barrier, 1.0, peak_field)
cold_formula = (e**3 * peak_field**2
                / (16 * pi**2 * hbar * barrier * e) * np.exp(-exponent))
assert abs(cold_numeric / cold_formula - 1) < 2 / exponent
# Weak-field limit: only thermal emission over the barrier remains
thermal_formula = (e * mass * (k * 500)**2 / (2 * pi**2 * hbar**3)
                   * np.exp(-barrier * e / (k * 500)))
assert abs(emission_current(barrier, 500, 1e4) / thermal_formula - 1) < 0.02

leak_300 = emission_current(barrier, 300, peak_field)
leak_500 = emission_current(barrier, 500, peak_field)
required_barrier = brentq(
    lambda height: np.log(emission_current(height, 300, peak_field) / 10.0),
    0.8, 3.0)
drift_speed = 1e5
mobile_ratio = leak_300 * max(image_factors) / (e * drift_speed * donors)
assert mobile_ratio < 0.01
band_exponent = triangular_exponent(gap, peak_field)

print(f"Net donor density: {donors/1e6:.1e} cm^-3")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Permittivity: {eps:.4e} F/m")
print(f"Total depletion voltage: {voltage:.0f} V")
print(f"Elementary charge: {e:.4e} C")
print(f"Donor charge density: {e*donors:.4e} C/m^3")
print(f"Width squared: {width**2:.4e} m^2")
print(f"Depletion width, formula: {width*1e6:.3f} um")
print(f"Depletion width, Poisson solver: {width_numeric*1e6:.3f} um")
print(f"Depletion width, converted: {width*1e9:.0f} nm")
print(f"Peak field, formula: {peak_field/1e8:.3f} MV/cm")
print(f"Peak field, Poisson solver: {field_numeric/1e8:.3f} MV/cm")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal voltage: {thermal_voltage:.5f} V")
print(f"Debye length: {debye*1e9:.1f} nm")
print(f"Edge, 90 to 10 percent electron density: {edge_thickness*1e9:.1f} nm")
print(f"Width change from carrier tail: {(width_tail/width-1)*100:.5f} %")
print(f"Acceptor density in two-sided case: {acceptors/1e6:.1e} cm^-3")
print(f"n-side width in two-sided case: {n_width*1e6:.3f} um")
print(f"p-side width in two-sided case: {p_width*1e6:.3f} um")
print(f"n-side width change: {(n_width/width-1)*100:.2f} %")
print(f"Width with 2 V built-in added: {width_builtin*1e6:.3f} um")
print(f"Width change with 2 V added: {(width_builtin/width-1)*100:.2f} %")
print(f"Width with relative permittivity 12: {width_eps12*1e6:.3f} um")
print(f"Width change with permittivity 12: {(width_eps12/width-1)*100:.2f} %")
for limit, limit_voltage in zip(limits, limit_voltages):
    print(f"Voltage at {limit/1e8:.0f} MV/cm peak field: {limit_voltage:.0f} V")
print(f"Effective mass: {mass/m_e:.2f} electron masses")
print(f"Schottky barrier: {barrier:.2f} eV")
print(f"Barrier tunnelling distance: {turning*1e9:.2f} nm")
print(f"Barrier WKB exponent, triangular: {exponent:.2f}")
print(f"Barrier WKB exponent, curved: {curved:.2f}")
print(f"Schottky leakage at 300 K: {leak_300/1e4:.2e} A/cm^2")
print(f"Schottky leakage at 500 K: {leak_500/1e4:.2e} A/cm^2")
print(f"Leakage heating at 300 K: {leak_300*voltage/1e4:.2e} W/cm^2")
print(f"Image-force transmission factor, permittivity 10: {image_factors[0]:.2f}")
print(f"Image-force transmission factor, permittivity 3.5: {image_factors[1]:.2f}")
print(f"Barrier for 1 mA/cm^2 at 300 K: {required_barrier:.2f} eV")
print(f"Assumed electron drift speed: {drift_speed*100:.1e} cm/s")
print(f"Leaking electrons / donors, 300 K with image factor: {mobile_ratio:.1e}")
print(f"Band gap used: {gap:.1f} eV")
print(f"Band-to-band WKB exponent: {band_exponent:.1f}")
print("checks complete")
```

Running it gives:

```
Net donor density: 2.0e+16 cm^-3
Relative permittivity: 10.0
Permittivity: 8.8542e-11 F/m
Total depletion voltage: 1000 V
Elementary charge: 1.6022e-19 C
Donor charge density: 3.2044e+03 C/m^3
Width squared: 5.5263e-11 m^2
Depletion width, formula: 7.434 um
Depletion width, Poisson solver: 7.434 um
Depletion width, converted: 7434 nm
Peak field, formula: 2.690 MV/cm
Peak field, Poisson solver: 2.690 MV/cm
Temperature: 300 K
Thermal voltage: 0.02585 V
Debye length: 26.7 nm
Edge, 90 to 10 percent electron density: 92.1 nm
Width change from carrier tail: -0.00129 %
Acceptor density in two-sided case: 1.0e+18 cm^-3
n-side width in two-sided case: 7.361 um
p-side width in two-sided case: 0.147 um
n-side width change: -0.99 %
Width with 2 V built-in added: 7.441 um
Width change with 2 V added: 0.10 %
Width with relative permittivity 12: 8.143 um
Width change with permittivity 12: 9.54 %
Voltage at 5 MV/cm peak field: 3454 V
Voltage at 8 MV/cm peak field: 8842 V
Effective mass: 0.28 electron masses
Schottky barrier: 1.20 eV
Barrier tunnelling distance: 4.46 nm
Barrier WKB exponent, triangular: 17.66
Barrier WKB exponent, curved: 17.67
Schottky leakage at 300 K: 3.50e-01 A/cm^2
Schottky leakage at 500 K: 1.47e+00 A/cm^2
Leakage heating at 300 K: 3.50e+02 W/cm^2
Image-force transmission factor, permittivity 10: 2.19
Image-force transmission factor, permittivity 3.5: 7.19
Barrier for 1 mA/cm^2 at 300 K: 1.45 eV
Assumed electron drift speed: 1.0e+07 cm/s
Leaking electrons / donors, 300 K with image factor: 7.9e-05
Band gap used: 4.8 eV
Band-to-band WKB exponent: 141.3
checks complete
```
